# Low-Temperature Shift of the Fermi Level in a Degenerate Parabolic Band: a numerical check

```python
"""Low-temperature shift of the chemical potential in a degenerate band.

Result under test, for a parabolic band with fixed electron density n:
    mu(T) = E_F [1 - (pi^2/12) t^2 - (pi^4/80) t^4 + ...],  t = T/E_F,
    E_F = (3 pi^2 n)^(2/3) / (2 m).
Atomic units inside; T is k_B times temperature; m is the effective mass;
energies are measured from the band edge; g(E) is the density of states.
The reference is a numerical solution of  integral g(E) f(E) dE = n.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

pi = np.pi
HARTREE = const.physical_constants["Hartree energy in eV"][0]
KB = const.physical_constants["Boltzmann constant in eV/K"][0] / HARTREE
BOHR_CM = const.physical_constants["Bohr radius"][0] * 100
BOHR_NM = BOHR_CM * 1e7
NODES, WEIGHTS = np.polynomial.legendre.leggauss(120)


def integrate_energy(func, low, high):
    """Integral over energy with E = u^2, which removes edge singularities."""
    a, b = np.sqrt(low), np.sqrt(high)
    u = 0.5 * (b - a) * NODES + 0.5 * (b + a)
    return 0.5 * (b - a) * np.sum(WEIGHTS * 2 * u * func(u * u))


def density(dos, mu, T):
    """Electron density from its definition, integral of g f."""
    top = max(mu, 0.0)
    edges = sorted({0.0, max(mu - 40 * T, 0.0), top, top + 40 * T})
    return sum(integrate_energy(lambda E: dos(E) * expit((mu - E) / T), a, b)
               for a, b in zip(edges[:-1], edges[1:]))


def solve_mu(count, n, guess):
    return brentq(lambda mu: count(mu) / n - 1, 0.3 * guess, 1.5 * guess,
                  xtol=1e-16, rtol=1e-14)


def thermal_mu(dos, fermi, T):
    """Chemical potential at T for the density that fills to fermi at T = 0."""
    n = integrate_energy(dos, 0.0, fermi)
    return solve_mu(lambda mu: density(dos, mu, T), n, fermi)


def parabolic_dos(m):
    return lambda E: np.sqrt(2) * m**1.5 * np.sqrt(E) / pi**2


def fermi_energy(n, m):
    return (3 * pi**2 * n)**(2 / 3) / (2 * m)


def series_mu(fermi, T, order):
    t = T / fermi
    value = 1 - pi**2 / 12 * t**2
    if order == 4:
        value -= pi**4 / 80 * t**4
    return fermi * value


# --- State counting: plane waves in a periodic box of side 1, two spins
radius, mass_test = 40.5, 0.7
axis = np.arange(-41, 42)**2
squares = axis[:, None, None] + axis[None, :, None] + axis[None, None, :]
counted = 2 * np.count_nonzero(squares <= radius**2)
top_energy = (2 * pi * radius)**2 / (2 * mass_test)
from_dos = integrate_energy(parabolic_dos(mass_test), 0.0, top_energy)
assert abs(from_dos / counted - 1) < 2e-3  # finite-box surface error
assert abs(fermi_energy(counted, mass_test) / top_energy - 1) < 2e-3

# --- Moments of the thermal weight -df/dx
for power, expected in ((2, pi**2 / 3), (4, 7 * pi**4 / 15)):
    moment = 2 * quad(lambda x: x**power * expit(x) * expit(-x), 0, 60)[0]
    assert abs(moment / expected - 1) < 1e-8

# --- Expansion of the density at fixed mu = 1
unit_dos = np.sqrt
s = 0.02
density_ratio = density(unit_dos, 1.0, s) / integrate_energy(unit_dos, 0.0, 1.0)
density_series = 1 + pi**2 / 8 * s**2 + 7 * pi**4 / 640 * s**4
assert abs(density_ratio - density_series) < 2e-9  # sixth-order remainder

# --- Coefficients and error orders of the chemical potential, E_F = 1
mu_at = {t: thermal_mu(unit_dos, 1.0, t) for t in (0.04, 0.02)}
coef2 = (1 - mu_at[0.02]) / 0.02**2
coef4 = (series_mu(1.0, 0.02, 2) - mu_at[0.02]) / 0.02**4
assert abs(coef2 / (pi**2 / 12) - 1) < 1e-3
assert abs(coef4 / (pi**4 / 80) - 1) < 5e-3
observed = {}
for order in (2, 4):
    errors = [abs(mu_at[t] - series_mu(1.0, t, order)) for t in (0.04, 0.02)]
    observed[order] = np.log2(errors[0] / errors[1])
    assert abs(observed[order] - (order + 2)) < 0.1

# --- General rule: shift = -(pi^2/6) T^2 g'/g, sign set by the slope of g
def kane_dos(m, alpha):
    return lambda E: (parabolic_dos(m)(E) * np.sqrt(1 + alpha * E)
                      * (1 + 2 * alpha * E))


def log_slope(dos, E):
    h = 1e-4 * E
    return (dos(E + h) - dos(E - h)) / (2 * h * dos(E))


trial_bands = {"sqrt(E)": unit_dos, "1/sqrt(E)": lambda E: E**-0.5,
               "nonparabolic": kane_dos(1.0, 0.5)}
rule_shift = {}
for name, dos in trial_bands.items():
    rule_shift[name] = thermal_mu(dos, 1.0, 0.02) - 1
    predicted = -pi**2 / 6 * 0.02**2 * log_slope(dos, 1.0)
    assert abs(rule_shift[name] / predicted - 1) < 0.01
flat_shift = thermal_mu(lambda E: np.ones_like(E), 1.0, 0.02) - 1
assert abs(flat_shift) < 1e-11
assert rule_shift["sqrt(E)"] < 0 < rule_shift["1/sqrt(E)"]

# --- Formulas used to size neglected effects
exchange_integral = quad(lambda q: q * np.log((1 + q) / (1 - q)), 0, 1)[0]
assert abs(exchange_integral - 1) < 1e-7  # gives exchange -k_F/(pi eps)
kappa = 0.7  # inverse screening length; variance via Fourier space
variance_q = quad(lambda q: q**2 * (4 * pi / (q**2 + kappa**2))**2
                  / (2 * pi**2), 0, np.inf)[0]
assert abs(variance_q / (2 * pi / kappa) - 1) < 1e-7

# --- Worked example: silicon-implanted, annealed n-type GaAs (rough inputs)
n_cm3, mass, permittivity = 2e18, 0.067, 12.9
alpha_ev, valley_gap_ev, valley_mass = 0.6, 0.29, 0.56
n = n_cm3 * BOHR_CM**3
dos = parabolic_dos(mass)
EF = fermi_energy(n, mass)
kF = np.sqrt(2 * mass * EF)
print("INPUTS (rough typical values)")
print(f"active electron density      {n_cm3:.2e} cm^-3")
print(f"effective mass               {mass:.3f} m_e")
print(f"relative permittivity        {permittivity:.1f}")
print(f"nonparabolicity alpha        {alpha_ev:.2f} 1/eV")
print(f"L valley above band edge     {valley_gap_ev:.2f} eV")
print(f"L density-of-states mass     {valley_mass:.2f} m_e (all L valleys)")
print("PARABOLIC MODEL")
print(f"Fermi wavevector             {kF / BOHR_NM:.4f} 1/nm"
      f" = {kF / BOHR_NM / 10:.5f} 1/angstrom")
print(f"Fermi energy E_F             {EF * HARTREE:.5f} eV = {EF:.6f} hartree")
print(f"Fermi temperature            {EF / KB:.0f} K")
shift = {}
for kelvin in (77, 300):
    T = KB * kelvin
    mu = thermal_mu(dos, EF, T)
    shift[kelvin] = mu - EF
    second = series_mu(EF, T, 2) - EF
    fourth = series_mu(EF, T, 4) - EF
    if kelvin == 77:
        assert abs(second / shift[77] - 1) < 0.02
        assert abs(fourth / shift[77] - 1) < abs(second / shift[77] - 1)
    print(f"AT {kelvin} K")
    print(f"  k_B T                      {T * HARTREE:.6f} eV")
    print(f"  k_B T / E_F                {T / EF:.4f}")
    print(f"  shift, second order        {second * HARTREE:.6f} eV")
    print(f"  shift, to fourth order     {fourth * HARTREE:.6f} eV")
    print(f"  shift, numerical           {shift[kelvin] * HARTREE:.6f} eV")
    print(f"  chemical potential, num.   {mu * HARTREE:.6f} eV")
    print(f"  error of second order      {100 * (second / shift[kelvin] - 1):.2f} %")
    print(f"  error to fourth order      {100 * (fourth / shift[kelvin] - 1):.2f} %")
    print(f"  next/leading term          {100 * 3 * pi**2 / 20 * (T / EF)**2:.2f} %")
print(f"numerical shift at 77 K      {shift[77]:.4e} hartree")

print("NEGLECTED EFFECTS")
T77, T300 = KB * 77, KB * 300
alpha = alpha_ev * HARTREE
EF_kane = (np.sqrt(1 + 4 * alpha * EF) - 1) / (2 * alpha)
band_kane = kane_dos(mass, alpha)
assert abs(integrate_energy(band_kane, 0.0, EF_kane) / n - 1) < 1e-10
shift_kane = thermal_mu(band_kane, EF_kane, T77) - EF_kane
print(f"nonparabolic E_F             {EF_kane * HARTREE:.5f} eV")
print(f"nonparabolic shift, 77 K     {shift_kane * HARTREE:.6f} eV")
print(f"  change of the shift        {100 * (shift_kane / shift[77] - 1):.1f} %")

# Random donors: Gaussian distribution of local band edges, screened potential
screening = np.sqrt(permittivity / (4 * pi * dos(EF)))
sigma = np.sqrt(2 * pi * n * screening) / permittivity
z = np.linspace(-8, 8, 401)
gauss = np.exp(-z**2 / 2)
gauss /= gauss.sum()


def rough_count_cold(mu):
    local = np.maximum(mu - sigma * z, 0.0)
    return np.sum(gauss * (2 * mass * local)**1.5) / (3 * pi**2)


def rough_count_warm(mu):
    return sum(w * density(dos, mu - sigma * x, T77) for w, x in zip(gauss, z))


mu_cold = solve_mu(rough_count_cold, n, EF)
shift_rough = solve_mu(rough_count_warm, n, EF) - mu_cold
print(f"screening length             {screening * BOHR_NM:.2f} nm")
print(f"k_F times screening length   {kF * screening:.2f}")
print(f"rms donor potential          {sigma * HARTREE:.4f} eV")
print(f"mu at T = 0 with disorder    {mu_cold * HARTREE:.5f} eV")
print(f"shift with disorder, 77 K    {shift_rough * HARTREE:.6f} eV")
print(f"  change of the shift        {100 * (shift_rough / shift[77] - 1):.1f} %")

exchange = -kF / (pi * permittivity)
print(f"exchange shift at k_F        {exchange * HARTREE:.4f} eV")
print(f"  size relative to E_F       {100 * abs(exchange) / EF:.1f} %")
n_valley = density(parabolic_dos(valley_mass),
                   EF + shift[300] - valley_gap_ev / HARTREE, T300)
print(f"L-valley share at 300 K      {100 * n_valley / n:.3f} %")
loss = fermi_energy(0.9 * n, mass) - EF
print(f"E_F change, 10 % donor loss  {loss * HARTREE:.5f} eV")
print(f"  relative to 77 K shift     {loss / shift[77]:.1f} times")
print(f"n^(1/3) a*                   {n**(1 / 3) * permittivity / mass:.2f}")
print("CHECKS (E_F = 1)")
print(f"fitted t^2, t^4 coefficients {coef2:.5f}, {coef4:.4f}")
print(f"formula values               {pi**2 / 12:.5f}, {pi**4 / 80:.4f}")
print(f"observed error orders        {observed[2]:.2f}, {observed[4]:.2f}")
print("verified")
```

It prints:

```
INPUTS (rough typical values)
active electron density      2.00e+18 cm^-3
effective mass               0.067 m_e
relative permittivity        12.9
nonparabolicity alpha        0.60 1/eV
L valley above band edge     0.29 eV
L density-of-states mass     0.56 m_e (all L valleys)
PARABOLIC MODEL
Fermi wavevector             0.3898 1/nm = 0.03898 1/angstrom
Fermi energy E_F             0.08639 eV = 0.003175 hartree
Fermi temperature            1003 K
AT 77 K
  k_B T                      0.006635 eV
  k_B T / E_F                0.0768
  shift, second order        -0.000419 eV
  shift, to fourth order     -0.000423 eV
  shift, numerical           -0.000423 eV
  chemical potential, num.   0.085971 eV
  error of second order      -0.91 %
  error to fourth order      -0.05 %
  next/leading term          0.87 %
AT 300 K
  k_B T                      0.025852 eV
  k_B T / E_F                0.2992
  shift, second order        -0.006362 eV
  shift, to fourth order     -0.007206 eV
  shift, numerical           -0.007338 eV
  chemical potential, num.   0.079055 eV
  error of second order      -13.30 %
  error to fourth order      -1.81 %
  next/leading term          13.26 %
numerical shift at 77 K      -1.5545e-05 hartree
NEGLECTED EFFECTS
nonparabolic E_F             0.08233 eV
nonparabolic shift, 77 K     -0.000544 eV
  change of the shift        28.5 %
screening length             4.53 nm
k_F times screening length   1.77
rms donor potential          0.0266 eV
mu at T = 0 with disorder    0.08425 eV
shift with disorder, 77 K    -0.000465 eV
  change of the shift        10.0 %
exchange shift at k_F        -0.0138 eV
  size relative to E_F       16.0 %
L-valley share at 300 K      0.150 %
E_F change, 10 % donor loss  -0.00586 eV
  relative to 77 K shift     13.9 times
n^(1/3) a*                   1.28
CHECKS (E_F = 1)
fitted t^2, t^4 coefficients 0.82296, 1.2213
formula values               0.82247, 1.2176
observed error orders        4.01, 6.04
verified
```
